\section*{Refraction of a 10 keV electron entering a surface at glancing incidence}

\section{Problem}

Reflection high-energy electron diffraction follows the growth of a film with a fast beam that almost grazes the surface. An electron of kinetic energy $E=10\,$keV meets a flat surface at a glancing angle $\theta=1^\circ$, measured in vacuum between the beam and the surface plane. The solid has a mean inner potential $V_0=12\,$V.

\begin{enumerate}
\item Show that the glancing angle inside the solid, $\theta_{\rm in}$, is about $2.2^\circ$.
\item Find the smallest internal angle at which an electron can enter through this surface, and say what happens to an internal electron travelling towards the surface at a still smaller angle.
\item Find how $\theta_{\rm in}$ responds to small errors in $\theta$ and $V_0$, and judge the result for growth of AlN(0001).
\end{enumerate}

Take $e>0$, so that the electron has charge $-e$. Its potential energy is zero in vacuum and $-U$ deep in the solid, with $U=eV_0=12\,$eV. Let $z$ point into the solid, and let $x$ lie in the surface along the forward direction of the beam. The motion is elastic and, at first, non-relativistic. The potential depends on $z$ alone.

\section{Hints}

\begin{enumerate}
\item A potential that depends on $z$ alone exerts no force along the surface. Which component of the wave vector is conserved?
\item The electron gains kinetic energy $U$ on entry. Which component of the motion receives it?
\item Compare $U$ with $E\sin^2\theta$, the part of the kinetic energy that belongs to motion along the normal, and not with $E$.
\item For the second question, let the external angle go to zero.
\end{enumerate}

\section{Solution}

\subsection{The conserved component}

In vacuum the wave number $k$ and its components are
\begin{equation}
k^2=\frac{2mE}{\hbar^2},\qquad k_x=k\cos\theta,\qquad k_z=k\sin\theta .
\end{equation}
Since the potential energy $W(z)$ does not contain $x$, the Schr\"odinger equation has solutions $\psi=e^{ik_xx}\varphi(z)$. Inserting this product and dividing by $e^{ik_xx}$ gives
\begin{equation}
-\frac{\hbar^2}{2m}\varphi''+W(z)\varphi
=\left(E-\frac{\hbar^2k_x^2}{2m}\right)\varphi
=E\sin^2\theta\;\varphi ,
\end{equation}
because $\hbar^2k_x^2/2m=E\cos^2\theta$. The same $k_x$ holds on both sides of the surface. What remains is a one-dimensional problem with the small energy $E\sin^2\theta$.

Deep inside, $W=-U$, and a plane wave $\varphi\propto e^{ik_{z,\rm in}z}$ requires
\begin{equation}
\frac{\hbar^2k_{z,\rm in}^2}{2m}=E\sin^2\theta+U .
\label{normal}
\end{equation}
The whole gain $U$ goes into the normal motion. The shape of $W(z)$ near the surface affects how much of the wave is reflected there, but it does not enter Eq.~(\ref{normal}). The angle of the transmitted wave is therefore the same for a sharp and a gradual step.

\subsection{The internal angle}

Adding the parallel part $E\cos^2\theta$ to Eq.~(\ref{normal}) gives the total internal kinetic energy,
\begin{equation}
\frac{\hbar^2k_{\rm in}^2}{2m}=E\sin^2\theta+U+E\cos^2\theta=E+U .
\end{equation}
The ratio of the wave numbers is the refractive index,
\begin{equation}
n=\frac{k_{\rm in}}{k}=\sqrt{1+\frac{U}{E}} .
\end{equation}
Conservation of $k_x$ means $k_{\rm in}\cos\theta_{\rm in}=k\cos\theta$, so
\begin{equation}
\cos\theta_{\rm in}=\frac{\cos\theta}{n}.
\label{snell}
\end{equation}
This is Snell's law with cosines, because the angles are measured from the surface and not from its normal. At small angles both cosines are close to one, and a form with sines is easier to evaluate:
\begin{align}
\sin^2\theta_{\rm in}
&=1-\frac{E\cos^2\theta}{E+U}
=\frac{E+U-E\cos^2\theta}{E+U}\nonumber\\
&=\frac{E\sin^2\theta+U}{E+U}.
\label{sine}
\end{align}

With $\sin^2 1^\circ=3.0459\times10^{-4}$, the normal energy outside is
\begin{equation}
E\sin^2\theta=10000\,{\rm eV}\times3.0459\times10^{-4}=3.046\,{\rm eV}.
\end{equation}
Inside it is $3.046+12=15.046\,$eV. Hence
\begin{equation}
\sin\theta_{\rm in}=\sqrt{\frac{15.046}{10012}}=0.03877,
\qquad \theta_{\rm in}=2.22^\circ ,
\end{equation}
which answers the first question. The beam bends towards the surface normal and runs more steeply into the solid.

The index differs from one by only $6.0\times10^{-4}$, yet the angle more than doubles. The wave numbers show why. The parallel component stays at $512.24\,{\rm nm}^{-1}$, while the normal component rises from $8.94$ to $19.87\,{\rm nm}^{-1}$. The inner potential is tiny beside the total energy but four times the normal energy.

\subsection{Two limits}

For small angles and $U\ll E$, replace the sines in Eq.~(\ref{sine}) by their arguments in radians and the denominator by $E$:
\begin{equation}
\theta_{\rm in}\simeq\sqrt{\theta^2+\frac{U}{E}} .
\end{equation}
This also gives $2.22^\circ$ here. The two terms are equal when $\theta\simeq\sqrt{U/E}$, about $2^\circ$ for this beam. Below that angle the inner potential dominates the internal direction.

Well above it, refraction is a small correction. Write $\theta_{\rm in}=\theta+\delta$ and expand both sides of Eq.~(\ref{snell}) to first order in $\delta$ and $U/E$:
\begin{equation}
\cos\theta-\delta\sin\theta\simeq\cos\theta\left(1-\frac{U}{2E}\right)
\quad\Longrightarrow\quad
\delta\simeq\frac{U}{2E}\cot\theta .
\end{equation}
The expansion requires $\delta\ll\theta$, so it cannot be used at $1^\circ$.

In the opposite limit, $\theta\to0$, Eq.~(\ref{sine}) becomes
\begin{equation}
\sin^2\theta_c=\frac{U}{E+U},\qquad \theta_c=1.98^\circ .
\end{equation}
Since Eq.~(\ref{sine}) increases with $\theta$, this is the lower limit of the internal angle for entry through the flat surface. Now consider an electron inside, with kinetic energy $E+U$, approaching the surface at an angle $\alpha$. Its normal energy is $(E+U)\sin^2\alpha$, and it needs $U$ to escape. If $\alpha<\theta_c$ the normal energy is less than $U$, and the electron is turned back into the solid. This answers the second question. The $1^\circ$ beam, at $2.22^\circ$ inside, is only about a quarter of a degree above this limit.

\subsection{Sensitivity}

To vary the external angle at fixed $E$ and $U$, differentiate $n\cos\theta_{\rm in}=\cos\theta$:
\begin{equation}
n\sin\theta_{\rm in}\,d\theta_{\rm in}=\sin\theta\,d\theta
\quad\Longrightarrow\quad
\frac{d\theta_{\rm in}}{d\theta}=\frac{\sin\theta}{n\sin\theta_{\rm in}}=0.45 .
\end{equation}
To first order, an alignment error of $0.1^\circ$ outside thus becomes about $0.045^\circ$ inside.

To vary $U$ at fixed $E$ and $\theta$, take the logarithm of $(E+U)\cos^2\theta_{\rm in}=E\cos^2\theta$ and differentiate. The right-hand side is constant, so
\begin{equation}
\frac{dU}{E+U}-2\tan\theta_{\rm in}\,d\theta_{\rm in}=0
\quad\Longrightarrow\quad
\frac{d\theta_{\rm in}}{dU}=\frac{\cot\theta_{\rm in}}{2(E+U)} .
\end{equation}
After conversion from radians this is $0.074^\circ$ per eV, or $0.074^\circ$ per volt of inner potential.

\subsection{How deep the beam probes}

Let the intensity fall as $e^{-s/\lambda}$ along the path $s$, where $\lambda$ is the inelastic mean free path. A path $s$ reaches the depth $s\sin\theta_{\rm in}$, so the intensity falls by a factor $e$ over the depth
\begin{equation}
\ell=\lambda\sin\theta_{\rm in}.
\end{equation}
For a rough $\lambda=15\,$nm this gives $\ell=0.58\,$nm in the uniform mean potential. Using the external angle by mistake would give $0.26\,$nm. Refraction more than doubles the estimated depth at fixed $\lambda$.

Absorption itself hardly changes the angle. The amplitude falls as $e^{-s/2\lambda}$, so the internal wave number has the imaginary part $1/2\lambda$. Adding $iW_i$ to the kinetic energy $E+U$ and comparing imaginary parts of $k_{\rm in}^2$, to first order in $W_i$, gives
\begin{equation}
\frac{2k_{\rm in}}{2\lambda}=\frac{2mW_i}{\hbar^2}
\quad\Longrightarrow\quad
W_i=\frac{\hbar^2k_{\rm in}}{2m\lambda}=1.3\,{\rm eV}.
\end{equation}
Since $k_x$ stays real, the normal wave number becomes $\sqrt{2m(15.046+1.30\,i)\,{\rm eV}}/\hbar$. Its real part moves the angle by only $0.002^\circ$.

\subsection{Comparison with AlN}

The given $12\,$V is a round parameter. A model of AlN can be built from free atoms placed in the crystal without bonding. For a neutral spherical atom with electrostatic potential $\phi$ and electron density $\rho$, use $\nabla^2r^2=6$ and integrate by parts twice. The surface terms vanish because $\phi$ falls off exponentially:
\begin{equation}
\int\phi\,d^3r=\frac16\int r^2\nabla^2\phi\,d^3r
=\frac{e}{6\varepsilon_0}\int r^2\rho\,d^3r .
\end{equation}
The nucleus sits at $r=0$ and drops out of the last integral. Dividing by the volume $\Omega$ per AlN unit and summing over its two atoms gives
\begin{equation}
V_0^{\rm atoms}=\frac{e}{6\varepsilon_0\Omega}
\sum_{j={\rm Al,N}}\int r^2\rho_j\,d^3r .
\end{equation}
The free Al atom has a single 3p electron and is not spherical, so its density is averaged over all directions, here and below. Unrestricted Hartree--Fock densities in the aug-cc-pVTZ basis, with rough lattice lengths $a=0.311\,$nm and $c=0.498\,$nm, give $18.4\,$V. The larger aug-cc-pVQZ basis lowers this by about $0.07\,$V, so the last digit is not fixed, but the angles quoted below do not change. Equation~(\ref{sine}) then yields $2.65^\circ$. The prescribed $12\,$V is about a third below this estimate, which omits bonding and electron correlation and is not a measured value. For AlN, the choice of inner potential can therefore matter at the level of $0.4^\circ$.

A crystal also has a periodic potential about its mean. Averaged over the surface plane, it repeats with the bilayer period $d=c/2=0.249\,$nm. With $G_n=2\pi n/d$, Poisson's equation gives the potential-energy coefficients
\begin{equation}
W_n=-\frac{e^2}{\varepsilon_0\Omega G_n^2}
\sum_j\left[Z_j-f_j(G_n)\right]e^{-iG_nz_j},
\end{equation}
where $Z_j$ is the nuclear charge number, $f_j$ the Fourier transform of $\rho_j$, and $z_j$ the height of the atomic plane. The N plane lies $0.382c$ from the Al plane. The first coefficient has magnitude $6.4\,$eV, which is not small beside the normal energy of $15\,$eV.

Keep the mean at $12\,$V and add the first eight coefficients with their complex conjugates. Numerical integration of the normal Schr\"odinger equation over one period gives a matrix that carries $(\varphi,\varphi')$ from $z$ to $z+d$. Its determinant is one, since the Wronskian is constant, so its eigenvalues are $e^{\pm iqd}$ and its trace is $2\cos qd$. This fixes the Bloch wave number $q$ up to its sign and multiples of $2\pi/d$. The energy lies in the second band. There we choose $\pi<qd<2\pi$, the range in which $q$ goes over into $k_{z,\rm in}$ when the periodic part is switched off. This gives $qd/\pi=1.46$, compared with $k_{z,\rm in}d/\pi=1.58$ in the mean potential. The plane wave with components $(k_x,q)$ has an internal angle of $2.06^\circ$ and carries $82\%$ of the summed squared plane-wave coefficients. This angle is the direction of a wave vector, not of the electron current. The Bloch state also contains a wave with the negative normal wave number $q-G_1$, which reduces the current into the solid. The current therefore runs less steeply than $2.06^\circ$; weighting each normal wave number by its squared coefficient gives about $1.6^\circ$. If absorption were uniform, the depth would fall from $0.58$ to about $0.42\,$nm. This Bloch state has less weight on the atomic planes, however, and when the absorption is concentrated on the atoms the depth is about $0.50$ to $0.56\,$nm, close to $\ell$.

The direction of the shift follows from coupling two plane waves, with wave numbers $q$ and $q-G_1$. Let their uncoupled energies be $\epsilon_1$ and $\epsilon_2$. The energy $\epsilon$ of the coupled state obeys
\begin{equation}
(\epsilon-\epsilon_1)(\epsilon-\epsilon_2)=|W_1|^2 .
\end{equation}
On the upper branch $\epsilon$ exceeds both uncoupled energies, so $\epsilon_1<\epsilon$. At fixed energy, $q$ must then be smaller than $k_{z,\rm in}$. The quoted $2.06^\circ$ comes from the full calculation with all eight coefficients, not from this two-wave argument. Its size depends on joining a $12\,$V mean to coefficients from a model whose own mean is $18.4\,$V. At that mean the periodic part lowers the angle only from $2.65^\circ$ to $2.59^\circ$, and scaling all coefficients by $12/18.4$ at a $12\,$V mean gives $2.15^\circ$. With the periodic part included, going from $12$ to $18.4\,$V changes the angle by about $0.5^\circ$.

Two smaller effects are estimated with the uniform-potential slope of $0.074^\circ$ per volt. For the Bloch state above the slope is about $0.10^\circ$ per volt, which raises the field estimate below to about $0.03^\circ$, and absorption shifts its angle by about $0.01^\circ$. If the atomic densities stay fixed, $V_0\propto1/\Omega$. A rough linear expansion of $5\times10^{-6}\,{\rm K}^{-1}$ over $800\,$K then lowers $12\,$V by $3\times5\times10^{-6}\times800\times12=0.14\,$V, and the angle by $0.01^\circ$. A rough internal field of $5\,$MV/cm changes the potential by $0.29\,$V across the depth $\ell$, which corresponds to about $0.02^\circ$.

Thus $2.2^\circ$ is the direction in a uniform mean potential of $12\,$V. In these estimates for AlN, the choice of inner potential and the periodic potential at a mean of $12\,$V each change the wave-vector angle by more than heating, the assumed field, or absorption in a uniform potential. Diffraction parallel to the surface, thermal vibration and charging of the insulating film are not included. The first omission is serious when the beam runs along a low-index azimuth. Along $\langle11\bar20\rangle$ the same atom model gives a sideways coefficient of $4.6\,$eV, and the sideways-diffracted wave needs $20.7\,$eV, only about $6\,$eV more than the $15\,$eV of normal energy. The plane-averaged results, $2.06^\circ$ and $82\%$, therefore apply only to azimuths away from such directions. A growing surface can also break the assumption of flatness, which the first variation treats.

\section{Variations}

\subsection{Entry through the side of an island}

\emph{The beam strikes the vertical side wall of an island, with the wall perpendicular to $x$. Find the internal angle relative to the film plane, with $E$, $\theta$ and $V_0$ unchanged.}

The potential now changes along $x$, so the conserved component is $k_z$. The internal wave number is still $nk$, and
\begin{equation}
nk\sin\theta_{\rm side}=k\sin\theta
\quad\Longrightarrow\quad
\sin\theta_{\rm side}=\frac{\sin\theta}{n},
\qquad \theta_{\rm side}=0.9994^\circ .
\end{equation}
The energy gain goes into the large forward motion, and the direction hardly changes. The same solid thus gives $2.2^\circ$ for entry through the flat top and $1.0^\circ$ for entry through the side. On a rough growth front both kinds of entry are possible, and their shares depend on the shape and spacing of the islands. An electron that entered through the side is below $\theta_c$, so a flat horizontal surface of the same solid would turn it back if it were scattered upwards at the same angle. It can still leave through an opposite vertical wall, where its normal energy is far greater than $U$.

\subsection{The relativistic correction}

\emph{Repeat the first question with relativistic kinematics.}

The potential still depends on $z$ alone, so the momentum along $x$ is conserved. For kinetic energy $E$ the total energy is $E+mc^2$, and
\begin{equation}
p^2c^2=(E+mc^2)^2-(mc^2)^2=E(E+2mc^2).
\end{equation}
Inside, $E$ is replaced by $E+U$. Conservation of $p\cos\theta$ gives
\begin{equation}
\cos\theta_{\rm in}=\cos\theta
\sqrt{\frac{E(E+2mc^2)}{(E+U)(E+U+2mc^2)}} ,
\end{equation}
and hence $\theta_{\rm in}=2.230^\circ$, compared with $2.222^\circ$ without relativity.

To see the size of the change, subtract the squared momenta:
\begin{equation}
(p_{\rm in}^2-p^2)c^2=2U(E+mc^2)+U^2 .
\end{equation}
Dropping $U^2$ and dividing by $p^2c^2$ gives
\begin{equation}
\frac{p_{\rm in}^2-p^2}{p^2}\simeq
\frac{U}{E}\,\frac{2(E+mc^2)}{E+2mc^2}
=\frac{U}{E}\left(1+\frac{E}{E+2mc^2}\right).
\end{equation}
The bracket exceeds one by about one per cent at $10\,$keV. Relativity therefore strengthens the refraction slightly, and the angle remains about $2.2^\circ$.
